# Via failure probability from chain yield, with first corrections: test program

```python
"""
Result under test: if a share Y of chains of N independent, equal vias has
no open, the single-via failure probability is p = 1 - Y**(1/N), close to
-ln(Y)/N, and M such vias hold M*p opens on average.
Also tested: count scatter, finite-sample error, clustering of failures,
opens in the connecting lines, and masking of resistive vias.
Symbols: lam = -ln(Y); alpha = shape of a gamma-distributed failure rate
(small alpha means strong clustering); ppb = parts per billion.
"""
import numpy as np
import mpmath as mp
from scipy.stats import binom, gamma, poisson

rng = np.random.default_rng(12345)
mp.mp.dps = 40

N = 10**6            # vias per chain
M = 10**9            # vias in the large population
Y = 0.90             # share of chains with no open
n_tested = 1000      # chains in the test sample
ppb = 1e9

# Single-via failure probability and its small-p form
p_precise = 1 - mp.mpf("0.9") ** (mp.mpf(1) / N)
lam_precise = -mp.log(mp.mpf("0.9"))
p, lam = float(p_precise), float(lam_precise)
relative_error = float(lam_precise / N / p_precise - 1)
assert abs(np.prod(np.full(N, 1 - p)) - Y) < 1e-9
assert abs(relative_error / (lam / (2 * N)) - 1) < 1e-6
p_naive = (1 - Y) / N
opens_mean = M * p
opens_per_failed_chain = N * p / (1 - Y)
share_multiple = 1 - Y - N * p * Y / (1 - p)

# Via-by-via simulation: shorter chains with the same yield
n_short = 1000
p_short = 1 - Y ** (1 / n_short)
counts = np.concatenate([
    (rng.random((1000, n_short)) < p_short).sum(axis=1)
    for _ in range(200)])
sim_yield = np.mean(counts == 0)
sim_mean = counts.mean()
sim_per_failed = counts[counts > 0].mean()
# tolerances are about four standard errors of the simulation
assert abs(sim_yield - Y) < 0.003
assert abs(sim_mean - lam) < 0.003
assert abs(sim_per_failed - opens_per_failed_chain) < 0.007
assert abs(np.mean(counts > 1) - share_multiple) < 0.0007

# Scatter of the count, and error from a finite number of tested chains
sd_count = np.sqrt(M * p * (1 - p))
se_lam = np.sqrt((1 - Y) / (n_tested * Y))
sd_rate = M / N * se_lam
sd_prediction = np.hypot(sd_count, sd_rate)
good = rng.binomial(n_tested, Y, 200000)
p_estimated = -np.expm1(np.log(good / n_tested) / N)
opens = rng.binomial(M, p, 200000)
assert abs(opens.mean() / opens_mean - 1) < 0.002
assert abs(opens.std() / sd_count - 1) < 0.015
assert abs(M * p_estimated.std() / sd_rate - 1) < 0.015
assert abs((opens - M * p_estimated).std() / sd_prediction - 1) < 0.015
low, high = poisson.ppf([0.025, 0.975], opens_mean)
assert np.mean((opens >= low) & (opens <= high)) > 0.945
p_no_open = Y ** (M / N)
assert abs(binom.pmf(0, M, p) / p_no_open - 1) < 1e-4
p_target = -np.expm1(np.log(Y) / M)


def clustered_counts(mean, alpha, k_max):
    """Count distribution by integrating Poisson over a gamma rate."""
    scale = mean / alpha
    steps = 2400
    h = np.sqrt(40 * scale) / steps
    u = (np.arange(steps) + 0.5) * h
    rate = u * u
    weight = gamma.pdf(rate, alpha, scale=scale) * 2 * u * h
    k = np.arange(k_max)
    return k, poisson.pmf(k[:, None], rate[None, :]) @ weight


# Clustering: mean opens per chain that gives the same chain yield
lam_clustered = {}
for alpha in (2.0, 0.5):
    m = alpha * (Y ** (-1 / alpha) - 1)
    k, prob = clustered_counts(m, alpha, 60)
    mean_k = np.sum(k * prob)
    var_k = np.sum(k**2 * prob) - mean_k**2
    assert abs(prob[0] - Y) < 1e-6
    assert abs(mean_k / m - 1) < 1e-5
    assert abs(var_k / (m + m * m / alpha) - 1) < 1e-5
    assert mean_k >= 1 - Y
    lam_clustered[alpha] = m

# Spread in M vias: rate shared within a chain, or by the whole population
alpha = 2.0
m = lam_clustered[alpha]
sd_chain_regions = np.sqrt(M / N * (m + m * m / alpha))
m_all = M / N * m
sd_one_region = np.sqrt(m_all + m_all**2 / alpha)
none_one_region = (1 + m_all / alpha) ** (-alpha)
k, prob = clustered_counts(m_all, alpha, 1500)
mean_k = np.sum(k * prob)
assert abs(mean_k / m_all - 1) < 1e-5
sd_k = np.sqrt(np.sum(k**2 * prob) - mean_k**2)
assert abs(sd_k / sd_one_region - 1) < 1e-5
assert abs(prob[0] / none_one_region - 1) < 1e-4

# Opens in the connecting lines also break a chain
link_length_nm = 200.0
line_opens_per_m = 0.05
line_length_m = N * link_length_nm * 1e-9
lam_line = line_opens_per_m * line_length_m
p_via_corrected = (lam - lam_line) / N
total = (rng.binomial(N, p_via_corrected, 2000000)
         + rng.poisson(lam_line, 2000000))
assert abs(np.mean(total == 0) - Y) < 0.001

# A resistive via is hidden in the resistance of the whole chain
link_ohm = 10.0
weak_ohm = 1000.0
temp_coeff = 0.003
limit_factor = 10.0
links = np.full(N, link_ohm)
chain_ohm = links.sum()
warmer_shift = (links * (1 + temp_coeff)).sum() - chain_ohm
links[N // 2] = weak_ohm
weak_shift = links.sum() - chain_ohm
assert 0 < weak_shift < warmer_shift
hidden_limit_ohm = (limit_factor - 1) * chain_ohm + link_ohm
links[N // 2] = 1.01 * hidden_limit_ohm
assert links.sum() > limit_factor * chain_ohm
links[N // 2] = 0.99 * hidden_limit_ohm
assert links.sum() < limit_factor * chain_ohm

print(f"Vias per chain: {N}")
print(f"Vias in large population: {M}")
print(f"Share of chains with no open: {100*Y:.1f} percent")
print(f"-ln(Y): {lam:.6f}")
print(f"Single-via failure probability: {p*ppb:.3f} ppb")
print(f"Vias per open: {1/p/1e6:.3f} million")
print(f"Relative error of -ln(Y)/N: {relative_error:.2e}")
print(f"Failed share divided by N: {p_naive*ppb:.3f} ppb")
print(f"Shortfall of that value: {100*(1-p_naive/p):.2f} percent")
print(f"Mean opens per failed chain: {opens_per_failed_chain:.4f}")
print(f"Chains with two or more opens: {100*share_multiple:.3f} percent")
print(f"Simulated short chains: {len(counts)} of {n_short} vias")
print(f"Simulated yield: {100*sim_yield:.2f} percent")
print(f"Simulated mean opens per chain: {sim_mean:.5f}")
print(f"Simulated opens per failed chain: {sim_per_failed:.4f}")
print(f"Expected opens in large population: {opens_mean:.2f}")
print(f"Standard deviation of count: {sd_count:.2f}")
print(f"Central 95 percent count range: {low:.0f} to {high:.0f}")
print(f"Chance of no open in population: {p_no_open:.2e}")
print(f"p for 90 percent yield of population: {p_target*ppb:.4f} ppb")
print(f"Chains tested: {n_tested}")
print(f"Standard error of p: {se_lam/N*ppb:.2f} ppb")
print(f"Expected-opens error from sample: {sd_rate:.2f}")
print(f"Total prediction standard deviation: {sd_prediction:.2f}")
for a, value in lam_clustered.items():
    print(f"Clustered mean p, alpha={a}: {value/N*ppb:.2f} ppb")
print(f"Expected opens, alpha=2: {m_all:.2f}")
print(f"Count SD, alpha=2, chain regions: {sd_chain_regions:.2f}")
print(f"Count SD, alpha=2, one region: {sd_one_region:.2f}")
print(f"Chance of no open, alpha=2, one region: {none_one_region:.2e}")
print(f"Line length per link: {link_length_nm:.0f} nm")
print(f"Line length per chain: {line_length_m:.2f} m")
print(f"Assumed line opens: {line_opens_per_m:.2f} per m")
print(f"Line opens per chain: {lam_line:.4f}")
print(f"p corrected for line opens: {p_via_corrected*ppb:.2f} ppb")
print(f"Resistance per link: {link_ohm:.0f} ohm")
print(f"Chain resistance: {chain_ohm/1e6:.1f} Mohm")
print(f"Temperature coefficient: {100*temp_coeff:.1f} percent per K")
print(f"Chain shift for 1 K: {warmer_shift/1e3:.1f} kohm")
print(f"Resistance of weak link: {weak_ohm:.0f} ohm")
print(f"Chain shift from weak link: {weak_shift/1e3:.2f} kohm")
print(f"Open limit over normal chain resistance: {limit_factor:.0f}")
print(f"Link resistance at open limit: {hidden_limit_ohm/1e6:.1f} Mohm")
print("all good")
```

Printed output:

```
Vias per chain: 1000000
Vias in large population: 1000000000
Share of chains with no open: 90.0 percent
-ln(Y): 0.105361
Single-via failure probability: 105.361 ppb
Vias per open: 9.491 million
Relative error of -ln(Y)/N: 5.27e-08
Failed share divided by N: 100.000 ppb
Shortfall of that value: 5.09 percent
Mean opens per failed chain: 1.0536
Chains with two or more opens: 0.518 percent
Simulated short chains: 200000 of 1000 vias
Simulated yield: 89.95 percent
Simulated mean opens per chain: 0.10598
Simulated opens per failed chain: 1.0544
Expected opens in large population: 105.36
Standard deviation of count: 10.26
Central 95 percent count range: 86 to 126
Chance of no open in population: 1.75e-46
p for 90 percent yield of population: 0.1054 ppb
Chains tested: 1000
Standard error of p: 10.54 ppb
Expected-opens error from sample: 10.54
Total prediction standard deviation: 14.71
Clustered mean p, alpha=2.0: 108.19 ppb
Clustered mean p, alpha=0.5: 117.28 ppb
Expected opens, alpha=2: 108.19
Count SD, alpha=2, chain regions: 10.68
Count SD, alpha=2, one region: 77.20
Chance of no open, alpha=2, one region: 3.29e-04
Line length per link: 200 nm
Line length per chain: 0.20 m
Assumed line opens: 0.05 per m
Line opens per chain: 0.0100
p corrected for line opens: 95.36 ppb
Resistance per link: 10 ohm
Chain resistance: 10.0 Mohm
Temperature coefficient: 0.3 percent per K
Chain shift for 1 K: 30.0 kohm
Resistance of weak link: 1000 ohm
Chain shift from weak link: 0.99 kohm
Open limit over normal chain resistance: 10
Link resistance at open limit: 90.0 Mohm
all good
```
